**Knowles–Handy product $\sigma=HC$ tested on model systems and Li$_2$**

The program tests $\sigma=\frac12\sum_{p\ge q}S_{pq}G_{pq}$ with $G=WD$ and $D_{rs}=S_{rs}C$. Here $C$ holds the determinant coefficients, $S_{pq}$ are symmetrized one-electron generators, and $W$ holds the two-electron integrals with the one-electron part absorbed for a fixed electron number. In a four-orbital Fock space built from explicit fermion matrices, it asserts the operator identities and the predicted error of $W$ for a wrong electron number. It asserts that the string-based product agrees with that Hamiltonian, with a directly built two-site Hubbard matrix, and with six Slater–Condon rows for Li$_2$. The full CI and CISD energies of Li$_2$ in the STO-3G basis are asserted to agree with separate PySCF solvers. The output shows that the dense multiplication takes about five times as many multiply-adds as a direct Slater–Condon product that visits all 610 determinants within two spin-orbital replacements of each one. That count ignores spatial symmetry, which makes most of these matrix elements zero in Li$_2$. It also shows that leaving triples out of the intermediate sum lowers the CISD expectation value by 0.00833 hartree, to below the full CI energy. The program asserts that this difference equals the omitted term computed from the bare integrals.

## Program and output

```python
"""
Result under test: the Knowles-Handy product sigma = H C in full CI,
    sigma = 1/2 sum_{p>=q} S_pq G_pq,   G = W D,   D_rs = S_rs C,
with S_pp = E_pp, S_pq = E_pq + E_qp (p > q), E_pq the spin-summed generator,
    W_{pq,rs} = (pq|rs) + (k_pq delta_rs + delta_pq k_rs)/N,
    k_pq = h_pq - 1/2 sum_r (pr|rq),   N = number of electrons.
C[a, b] is the coefficient of alpha string a times beta string b.
Real orbitals; Hartree atomic units, except the Hubbard model (units of t).
"""
from itertools import combinations, product
from math import comb
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, fci, ci


def string_list(n, ne):
    return list(combinations(range(n), ne))


def pair_generators(n, ne):
    """All S_pq in the string basis, stacked as a (pairs*strings, strings) matrix."""
    strings = string_list(n, ne)
    ns = len(strings)
    index = {occ: i for i, occ in enumerate(strings)}
    rows, cols, vals = [], [], []
    for j, occ in enumerate(strings):
        for q in occ:
            rest = tuple(o for o in occ if o != q)
            for p in range(n):
                if p in rest:
                    continue
                new = tuple(sorted(rest + (p,)))
                hi, lo = max(p, q), min(p, q)
                rows.append((hi * (hi + 1) // 2 + lo) * ns + index[new])
                cols.append(j)
                vals.append((-1.0) ** (occ.index(q) + new.index(p)))
    npair = n * (n + 1) // 2
    return sparse.csr_matrix((vals, (rows, cols)), shape=(npair * ns, ns))


def effective_one_body(h, eri):
    return h - 0.5 * np.einsum('prrq->pq', eri)


def modified_integrals(h, eri, nelec):
    k = effective_one_body(h, eri)
    one = np.eye(len(h))
    return eri + (np.einsum('pq,rs->pqrs', k, one)
                  + np.einsum('pq,rs->pqrs', one, k)) / nelec


def pack(v):
    i, j = np.tril_indices(v.shape[0])
    return v[i, j][:, i, j]


def gather(C, Sa, Sb):
    na, nb = C.shape
    D = (Sa @ C).reshape(-1, na, nb)
    return D + (Sb @ C.T).reshape(-1, nb, na).transpose(0, 2, 1)


def multiply(W, D):
    return (W @ D.reshape(len(W), -1)).reshape(D.shape)


def scatter(G, Sa, Sb):
    m, na, nb = G.shape
    alpha = Sa.T @ G.reshape(m * na, nb)
    beta = Sb.T @ G.transpose(0, 2, 1).reshape(m * nb, na)
    return 0.5 * (alpha + beta.T)


def sigma(C, W, Sa, Sb, keep=None):
    """keep: optional mask restricting the intermediate determinants."""
    D = gather(C, Sa, Sb)
    if keep is not None:
        D = D * keep
    return scatter(multiply(W, D), Sa, Sb)


def davidson(apply, diag, start, tol=1e-6, maxit=80):
    basis, images = [start.ravel()], [apply(start).ravel()]
    d = diag.ravel()
    for it in range(1, maxit + 1):
        V, HV = np.array(basis), np.array(images)
        A = V @ HV.T
        w, u = np.linalg.eigh(0.5 * (A + A.T))
        x, hx = u[:, 0] @ V, u[:, 0] @ HV
        res = hx - w[0] * x
        if np.linalg.norm(res) < tol:
            return w[0], x.reshape(start.shape), it
        gap = w[0] - d
        gap = np.where(np.abs(gap) < 0.1, -0.1, gap)
        t = res / gap
        for _ in range(2):
            t = t - (V @ t) @ V
        t = t / np.linalg.norm(t)
        basis.append(t)
        images.append(apply(t.reshape(start.shape)).ravel())
    raise RuntimeError('Davidson iteration did not converge')


rng = np.random.default_rng(7)

# ---- Operator identities in a complete Fock space, from explicit matrices ----
n, nelec = 4, 4
modes = 2 * n
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
a = []
for m in range(modes):
    op = sparse.identity(1, format='csr')
    for i in range(modes):
        factor = parity if i < m else lower if i == m else sparse.identity(2)
        op = sparse.kron(op, factor, format='csr')
    a.append(op)
h = rng.normal(size=(n, n))
h = h + h.T
B = rng.normal(size=(5, n, n))
B = B + B.transpose(0, 2, 1)
eri = 0.2 * np.einsum('xpq,xrs->pqrs', B, B)
dim = 2 ** modes
E = np.zeros((n, n, dim, dim))
for p, q in product(range(n), repeat=2):
    for s in (0, n):
        E[p, q] += (a[p + s].T @ a[q + s]).toarray()
two = {(i, j): (a[i] @ a[j]).tocsr() for i in range(modes) for j in range(modes)}
H_def = np.einsum('pq,pqij->ij', h, E)
for p, q, r, s in product(range(n), repeat=4):
    for s1, s2 in product((0, n), repeat=2):
        term = two[r + s2, p + s1].T @ two[s + s2, q + s1]
        H_def += 0.5 * eri[p, q, r, s] * term.toarray()


def generator_product(v):
    F = np.tensordot(v, E, axes=([2, 3], [0, 1]))
    return 0.5 * sum(E[p, q] @ F[p, q] for p in range(n) for q in range(n))


K_op = np.einsum('pq,pqij->ij', effective_one_body(h, eri), E)
assert np.allclose(H_def, K_op + generator_product(eri), atol=1e-9)
W_full = modified_integrals(h, eri, nelec)
deviation = generator_product(W_full) - H_def
number = np.diag(sum(E[p, p] for p in range(n)))
predicted = K_op * (number / nelec - 1.0)[:, None]
assert np.allclose(deviation, predicted, atol=1e-9)
right = np.flatnonzero(np.isclose(number, nelec))
wrong = np.flatnonzero(np.isclose(number, nelec - 1))
dev_right = np.abs(deviation[np.ix_(right, right)]).max()
dev_wrong = np.abs(deviation[np.ix_(wrong, wrong)]).max()
assert dev_right < 1e-9 and dev_wrong > 1e-2

# String-based product against the Fock-space Hamiltonian, unequal spins too
for na_el, nb_el in ((2, 2), (3, 1)):
    position = [sum(1 << (modes - 1 - p) for p in oa)
                + sum(1 << (n - 1 - p) for p in ob)
                for oa in string_list(n, na_el) for ob in string_list(n, nb_el)]
    C = rng.normal(size=(comb(n, na_el), comb(n, nb_el)))
    got = sigma(C, pack(W_full), pair_generators(n, na_el), pair_generators(n, nb_el))
    want = H_def[np.ix_(position, position)] @ C.ravel()
    assert np.allclose(got.ravel(), want, atol=1e-9)
print(f"Fock test, 4 orbitals: max error of W form, N=4 block: {dev_right:.1e}")
print(f"Same W used in the N=3 block, max error: {dev_wrong:.3f} (model units)")

# ---- Two-site Hubbard model, small enough to follow by hand ----
t_hop, U = 1.0, 4.0
h2 = np.array([[0.0, -t_hop], [-t_hop, 0.0]])
v2 = np.zeros((2, 2, 2, 2))
v2[0, 0, 0, 0] = v2[1, 1, 1, 1] = U
S2 = pair_generators(2, 1)
W2 = pack(modified_integrals(h2, v2, 2))
C2 = np.array([[1.0, 3.0], [3.0, 1.0]])
D2 = gather(C2, S2, S2)
G2 = multiply(W2, D2)
sig2 = scatter(G2, S2, S2)
H2 = np.kron(h2, np.eye(2)) + np.kron(np.eye(2), h2) + np.diag([U, 0, 0, U])
assert np.allclose(sig2.ravel(), H2 @ C2.ravel())
trial = np.sum(C2 * sig2) / np.sum(C2 ** 2)
lowest2 = np.linalg.eigvalsh(H2)[0]
assert trial >= lowest2


def row(x):
    return '  '.join(f'{y + 0.0:7.3f}' for y in np.ravel(x))


print(f"Hubbard: t = {t_hop}, U = {U}; energies in units of t")
print("Determinant order (alpha site, beta site): 11, 12, 21, 22")
print("C:      ", row(C2))
print("k (11,12,21,22):", row(effective_one_body(h2, v2)))
for i, name in enumerate(('11', '21', '22')):
    print(f"W row {name} (columns 11,21,22):", row(W2[i]))
for i, name in enumerate(('11', '21', '22')):
    print(f"D row {name}:", row(D2[i]))
for i, name in enumerate(('11', '21', '22')):
    print(f"G row {name}:", row(G2[i]))
print("sigma:  ", row(sig2))
print(f"Trial energy: {trial:.6f} t; lowest eigenvalue: {lowest2:.6f} t")

# ---- Li2, all electrons, minimal basis ----
distance = 5.0
mol = gto.M(atom=f'Li 0 0 0; Li 0 0 {distance}', unit='Bohr', basis='sto-3g', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
mo = mf.mo_coeff
n = mo.shape[1]
nocc = mol.nelectron // 2
nelec = mol.nelectron
h = mo.T @ mf.get_hcore() @ mo
eri = ao2mo.restore(1, ao2mo.kernel(mol, mo), n)
enuc = mol.energy_nuc()
strings = string_list(n, nocc)
ns = len(strings)
ndet = ns * ns
S = pair_generators(n, nocc)
W = pack(modified_integrals(h, eri, nelec))
V = pack(eri)
M = len(W)


def slater_condon(I, J):
    """<I|H|J> for sorted spin-orbital tuples; alpha = 0..n-1, beta = n..2n-1."""
    def g(i, j, k, l):
        same = i // n == j // n and k // n == l // n
        return eri[i % n, j % n, k % n, l % n] if same else 0.0
    ps = [i for i in I if i not in J]
    qs = [j for j in J if j not in I]
    if len(ps) > 2:
        return None
    sign = (-1) ** (sum(I.index(p) for p in ps) + sum(J.index(q) for q in qs))
    if len(ps) == 2:
        (p, r), (q, s) = ps, qs
        return sign * (g(p, q, r, s) - g(p, s, r, q))
    if len(ps) == 1:
        p, q = ps[0], qs[0]
        common = [i for i in I if i != p]
        return sign * (h[p % n, q % n]
                       + sum(g(p, q, c, c) - g(p, c, c, q) for c in common))
    return (sum(h[i % n, i % n] for i in I)
            + 0.5 * sum(g(i, i, j, j) - g(i, j, j, i) for i in I for j in I))


dets = [oa + tuple(n + p for p in ob) for oa in strings for ob in strings]
C = rng.normal(size=(ns, ns))
sig = sigma(C, W, S, S).ravel()
coupled = []
row_error = 0.0
for I in [0] + list(rng.integers(1, ndet, size=5)):
    elements = [(J, slater_condon(dets[I], det)) for J, det in enumerate(dets)]
    elements = [(J, x) for J, x in elements if x is not None]
    coupled.append(len(elements))
    direct = sum(x * C.flat[J] for J, x in elements)
    row_error = max(row_error, abs(direct - sig[I]))
assert row_error < 1e-8
nv = n - nocc
formula = (1 + 2 * nocc * nv + 2 * comb(nocc, 2) * comb(nv, 2) + (nocc * nv) ** 2)
assert all(c == formula for c in coupled)
per_string = S.nnz // ns
assert S.nnz == ns * nocc * (n - nocc + 1)
D = gather(C, S, S)
diagonal_pairs = [p * (p + 1) // 2 + p for p in range(n)]
assert np.allclose(D[diagonal_pairs].sum(axis=0), nelec * C)

# Diagonal of H, used only to precondition the eigensolver
occ = np.zeros((ns, n))
for i, o in enumerate(strings):
    occ[i, list(o)] = 1.0
J_int = np.einsum('ppqq->pq', eri)
K_int = np.einsum('pqqp->pq', eri)
total = occ[:, None, :] + occ[None, :, :]
exch = np.einsum('ap,ap->a', occ @ K_int, occ)
diag = (total @ np.diag(h) + 0.5 * np.sum((total @ J_int) * total, axis=2)
        - 0.5 * (exch[:, None] + exch[None, :]))

start = np.zeros((ns, ns))
start[0, 0] = 1.0
e_hf = np.sum(start * sigma(start, W, S, S)) + enuc
assert abs(e_hf - mf.e_tot) < 1e-8
e_fci, c_fci, n_iter = davidson(lambda x: sigma(x, W, S, S), diag, start)
e_fci += enuc
solver = fci.direct_spin1.FCI()
solver.conv_tol = 1e-11
e_ref = solver.kernel(h, eri, n, (nocc, nocc), ecore=enuc)[0]
assert abs(e_fci - e_ref) < 1e-7

# Truncated CI: which intermediate determinants are needed?
holes = nocc - occ[:, :nocc].sum(axis=1)
level = np.rint(holes[:, None] + holes[None, :]).astype(int)
P = level <= 2
e_cisd, c_sd, _ = davidson(
    lambda x: P * sigma(P * x, W, S, S, keep=level <= 3), diag, start)
e_cisd += enuc
cisd = ci.CISD(mf)
cisd.conv_tol = 1e-11
cisd.max_cycle = 100
cisd.kernel()
assert abs(e_cisd - cisd.e_tot) < 1e-6
e_short = np.sum(c_sd * sigma(c_sd, W, S, S, keep=P)) + enuc
D_triple = gather(c_sd, S, S) * (level == 3)
omitted = 0.5 * np.sum(D_triple * multiply(V, D_triple))
assert np.linalg.eigvalsh(V).min() > -1e-9
assert abs((e_cisd - e_short) - omitted) < 1e-8
assert omitted > 1e-6
assert e_fci < e_cisd < e_hf

ev = physical_constants['Hartree energy in eV'][0]
print(f"Li2, STO-3G, distance: {distance:.1f} bohr")
print(f"Orbitals: {n}; electrons: {nelec}; strings per spin: {ns}")
print(f"Determinants: {ndet}; orbital pairs M: {M}; n^2: {n * n}")
print(f"Size of D: {M * ndet * 8 / 1e6:.2f} MB")
print(f"Nonzero generator elements per string: {per_string}")
print(f"Gather additions for D, both spins: {2 * per_string * ndet}")
print(f"Dense multiply-adds, packed: {M * M * ndet:.4e}")
print(f"Dense multiply-adds, unpacked: {n ** 4 * ndet:.4e}")
print(f"Determinants within two replacements of one (itself included): {coupled[0]}")
print(f"Slater-Condon multiply-adds, spatial symmetry ignored: {coupled[0] * ndet:.4e}")
print(f"Ratio packed dense / Slater-Condon: {M * M / coupled[0]:.2f}")
print(f"Max error against 6 Slater-Condon rows: {row_error:.1e} hartree")
print(f"Hartree-Fock energy: {e_hf:.6f} hartree")
print(f"CISD energy: {e_cisd:.6f} hartree")
print(f"Full CI energy: {e_fci:.6f} hartree; Davidson steps: {n_iter}")
print(f"Full CI minus PySCF full CI: {e_fci - e_ref:.1e} hartree")
print(f"Correlation energy: {e_fci - e_hf:.6f} hartree = {(e_fci - e_hf) * ev:.4f} eV")
print(f"CISD minus full CI: {e_cisd - e_fci:.3e} hartree")
print(f"CISD vector, K without triples: {e_short:.6f} hartree")
print(f"Energy omitted with the triples: {omitted:.6f} hartree")
print("finished without a failed check")
```

It prints:

```
Fock test, 4 orbitals: max error of W form, N=4 block: 3.6e-15
Same W used in the N=3 block, max error: 4.178 (model units)
Hubbard: t = 1.0, U = 4.0; energies in units of t
Determinant order (alpha site, beta site): 11, 12, 21, 22
C:         1.000    3.000    3.000    1.000
k (11,12,21,22):  -2.000   -1.000   -1.000   -2.000
W row 11 (columns 11,21,22):   2.000   -0.500   -2.000
W row 21 (columns 11,21,22):  -0.500    0.000   -0.500
W row 22 (columns 11,21,22):  -2.000   -0.500    2.000
D row 11:   2.000    3.000    3.000    0.000
D row 21:   6.000    2.000    2.000    6.000
D row 22:   0.000    3.000    3.000    2.000
G row 11:   1.000   -1.000   -1.000   -7.000
G row 21:  -1.000   -3.000   -3.000   -1.000
G row 22:  -7.000   -1.000   -1.000    1.000
sigma:    -2.000   -2.000   -2.000   -2.000
Trial energy: -0.800000 t; lowest eigenvalue: -0.828427 t
Li2, STO-3G, distance: 5.0 bohr
Orbitals: 10; electrons: 6; strings per spin: 120
Determinants: 14400; orbital pairs M: 55; n^2: 100
Size of D: 6.34 MB
Nonzero generator elements per string: 24
Gather additions for D, both spins: 691200
Dense multiply-adds, packed: 4.3560e+07
Dense multiply-adds, unpacked: 1.4400e+08
Determinants within two replacements of one (itself included): 610
Slater-Condon multiply-adds, spatial symmetry ignored: 8.7840e+06
Ratio packed dense / Slater-Condon: 4.96
Max error against 6 Slater-Condon rows: 1.2e-14 hartree
Hartree-Fock energy: -14.638643 hartree
CISD energy: -14.667263 hartree
Full CI energy: -14.667372 hartree; Davidson steps: 9
Full CI minus PySCF full CI: -7.1e-15 hartree
Correlation energy: -0.028729 hartree = -0.7818 eV
CISD minus full CI: 1.091e-04 hartree
CISD vector, K without triples: -14.675595 hartree
Energy omitted with the triples: 0.008332 hartree
finished without a failed check
```
